# Magnetoresistance of two free-electron ferromagnets in direct contact: a program that tests the result

```python
# Result under test: two free-electron ferromagnets in direct, abrupt contact,
# normal incidence, two-terminal resistance of one transverse mode:
#   MR = (R_AP - R_P)/R_P = (k_major - k_minor)^2 / (4 k_major k_minor)
# k_major, k_minor: Fermi wavevectors of majority and minority spin (1/angstrom)
# P, AP: parallel and antiparallel magnetizations.
# Independent road: two-spin Schroedinger equation on a fine lattice,
# solved by recursion from the outgoing wave back to the incident wave.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

K_MAJOR, K_MINOR = 1.1, 0.4          # 1/angstrom
STEP = 0.02                          # lattice spacing, angstrom
IDENTITY = np.eye(2)
SIGMA_X = np.array([[0.0, 1.0], [1.0, 0.0]])
SIGMA_Z = np.diag([1.0, -1.0])
# hbar^2/(2m) in eV angstrom^2
KINETIC = const.hbar**2 / (2 * const.m_e) / const.e * 1e20


def k_squared(k_major, k_minor, angle):
    """2m(E_F - V)/hbar^2 as a spin matrix; angle = magnetization direction."""
    mean = (k_major**2 + k_minor**2) / 2
    half = (k_major**2 - k_minor**2) / 2
    return mean * IDENTITY + half * (np.cos(angle) * SIGMA_Z
                                     + np.sin(angle) * SIGMA_X)


def scatter(left, right, between):
    """Transmission matrix [out spin, in spin] and total reflection."""
    phase_l = 2 * np.arcsin(STEP * np.sqrt(np.diag(left)) / 2)
    phase_r = 2 * np.arcsin(STEP * np.sqrt(np.diag(right)) / 2)
    psi_next = IDENTITY.astype(complex)
    psi = np.diag(np.exp(-1j * phase_r))
    # first site of the right lead is psi_next; walk to the left
    for matrix in between[::-1]:
        psi, psi_next = (2 * IDENTITY - STEP**2 * matrix) @ psi - psi_next, psi
    forward = np.exp(1j * phase_l)[:, None]
    sine_l, sine_r = np.sin(phase_l), np.sin(phase_r)
    incident = (forward * psi_next - psi) / (2j * sine_l[:, None])
    reflected = psi_next - incident
    t = np.linalg.inv(incident)
    r = reflected @ t
    trans = np.abs(t)**2 * sine_r[:, None] / sine_l[None, :]
    refl = np.abs(r)**2 * sine_l[:, None] / sine_l[None, :]
    return trans, refl.sum()


def abrupt(k_major, k_minor, angle, delta=0.0):
    """Sharp junction; delta = strength of a thin barrier (1/angstrom)."""
    left = k_squared(k_major, k_minor, 0.0)
    right = k_squared(k_major, k_minor, angle)
    middle = (left + right) / 2 - delta / STEP * IDENTITY
    return scatter(left, right, [middle])


def step_transmission(k1, k2):
    return 4 * k1 * k2 / (k1 + k2)**2


def mr_formula(k_major, k_minor):
    return (k_major - k_minor)**2 / (4 * k_major * k_minor)


# Main result against the lattice solution
trans_p, refl_p = abrupt(K_MAJOR, K_MINOR, 0.0)
trans_ap, refl_ap = abrupt(K_MAJOR, K_MINOR, np.pi)
t_step = step_transmission(K_MAJOR, K_MINOR)
mr = mr_formula(K_MAJOR, K_MINOR)
mr_lattice = trans_p.sum() / trans_ap.sum() - 1
assert np.allclose(trans_p, IDENTITY, atol=1e-8)
assert np.allclose(trans_ap, t_step * IDENTITY, atol=1e-4)
assert abs(trans_ap.sum() + refl_ap - 2) < 1e-8
assert abs(mr_lattice - mr) < 1e-4
assert round(100 * mr_lattice) == 28

# The law for other wavevector pairs (lattice error is of order (k*STEP)^2)
for pair in [(1.5, 0.1), (0.9, 0.8), (1.2, 0.6), (0.7, 0.2)]:
    g_p = abrupt(*pair, 0.0)[0].sum()
    g_ap = abrupt(*pair, np.pi)[0].sum()
    assert abs((g_p / g_ap - 1) / mr_formula(*pair) - 1) < 1e-3

# Strong thin barrier: the ratio should double
polar = (K_MAJOR - K_MINOR) / (K_MAJOR + K_MINOR)
mr_strong = 2 * polar**2 / (1 - polar**2)
DELTA = 100.0
mr_delta = (abrupt(K_MAJOR, K_MINOR, 0.0, DELTA)[0].sum()
            / abrupt(K_MAJOR, K_MINOR, np.pi, DELTA)[0].sum() - 1)
assert abs(mr_delta - mr_strong) < 2e-3
assert abs(mr_delta / mr_lattice - 2) < 0.01

# Oblique incidence: channels per area, per e^2/h, in 1/angstrom^2
modes_p = (K_MAJOR**2 + K_MINOR**2) / (4 * np.pi)


def oblique_integrand(k_par):
    normal_major = np.sqrt(K_MAJOR**2 - k_par**2)
    normal_minor = np.sqrt(max(K_MINOR**2 - k_par**2, 0.0))
    return step_transmission(normal_major, normal_minor) * k_par / np.pi


modes_ap = quad(oblique_integrand, 0, K_MINOR)[0]
count = 200
lattice_sum = 0.0
for normal_minor in (np.arange(count) + 0.5) * K_MINOR / count:
    normal_major = np.sqrt(K_MAJOR**2 - K_MINOR**2 + normal_minor**2)
    total = abrupt(normal_major, normal_minor, np.pi)[0].sum()
    lattice_sum += total * normal_minor / (2 * np.pi) * K_MINOR / count
assert abs(lattice_sum / modes_ap - 1) < 1e-3
mr_oblique = modes_p / modes_ap - 1
assert mr_oblique > mr
quantum = const.h / const.e**2       # ohm
# 1/angstrom^2 = 1e8/micrometre^2; factor 1e3 gives milliohm
ra_p = quantum / (modes_p * 1e8) * 1e3
ra_ap = quantum / (modes_ap * 1e8) * 1e3

# Magnetization turning uniformly by 180 degrees over a finite width
wall_mr = {}
for width_nm in (0.1, 0.5, 1.0, 5.0, 30.0):
    sites = int(round(10 * width_nm / STEP))
    angles = np.pi * (np.arange(sites) + 0.5) / sites
    wall = [k_squared(K_MAJOR, K_MINOR, angle) for angle in angles]
    trans, refl = scatter(k_squared(K_MAJOR, K_MINOR, 0.0),
                          k_squared(K_MAJOR, K_MINOR, np.pi), wall)
    assert abs(trans.sum() + refl - 2) < 1e-6
    wall_mr[width_nm] = trans_p.sum() / trans.sum() - 1
assert wall_mr[5.0] < 0.1 * mr
assert wall_mr[30.0] < 0.1 * mr

# Thermal average at fixed bands and fixed chemical potential
TEMPERATURE = 300.0
kt = const.k * TEMPERATURE / const.e


def thermal_integrand(x):
    shift = x * kt / KINETIC
    trans_e = step_transmission(np.sqrt(K_MAJOR**2 + shift),
                                np.sqrt(K_MINOR**2 + shift))
    return trans_e / (4 * np.cosh(x / 2)**2)


t_thermal = quad(thermal_integrand, -20, 20)[0]
mr_thermal = 1 / t_thermal - 1
assert abs(mr_thermal - mr) < 0.01

# Smaller exchange splitting at the same majority wavevector
SPLITTING = 2.0                      # eV, rough size for iron d bands
k_minor_2 = np.sqrt(K_MAJOR**2 - SPLITTING / KINETIC)
mr_2 = (abrupt(K_MAJOR, k_minor_2, 0.0)[0].sum()
        / abrupt(K_MAJOR, k_minor_2, np.pi)[0].sum() - 1)
assert abs(mr_2 / mr_formula(K_MAJOR, k_minor_2) - 1) < 1e-3

depth_major = KINETIC * K_MAJOR**2
depth_minor = KINETIC * K_MINOR**2
amplitude = (K_MAJOR - K_MINOR) / (K_MAJOR + K_MINOR)
r_p = quantum / 2 / 1e3
r_ap = r_p / t_step
print(f"majority wavevector: {K_MAJOR:.1f} 1/angstrom")
print(f"minority wavevector: {K_MINOR:.1f} 1/angstrom")
print(f"hbar^2/(2m): {KINETIC:.4f} eV angstrom^2")
print(f"Fermi energy above majority band bottom: {depth_major:.3f} eV")
print(f"Fermi energy above minority band bottom: {depth_minor:.3f} eV")
print(f"exchange splitting: {depth_major - depth_minor:.3f} eV")
print(f"AP reflection amplitude, majority incident: {amplitude:.4f}")
print(f"AP reflection probability: {amplitude**2:.4f}")
print(f"AP transmission, formula: {t_step:.5f}")
print(f"AP transmission, lattice: {trans_ap[0, 0]:.5f}")
print(f"P transmission per spin, lattice: {trans_p[0, 0]:.5f}")
print(f"single-mode resistance P: {r_p:.3f} kilo-ohm")
print(f"single-mode resistance AP: {r_ap:.3f} kilo-ohm")
print(f"MR over R_P, formula: {100 * mr:.2f} percent")
print(f"MR over R_P, lattice: {100 * mr_lattice:.2f} percent")
print(f"same change over R_AP: {100 * (1 - t_step):.2f} percent")
print(f"wavevector polarization: {polar:.4f}")
print(f"strong thin barrier MR, limit: {100 * mr_strong:.2f} percent")
print(f"strong thin barrier MR, lattice: {100 * mr_delta:.2f} percent")
print(f"barrier strength used: {DELTA * KINETIC / 10:.1f} eV nm")
print(f"all angles, resistance-area P: {ra_p:.3f} milliohm um^2")
print(f"all angles, resistance-area AP: {ra_ap:.3f} milliohm um^2")
print(f"all angles, MR over R_P: {100 * mr_oblique:.1f} percent")
for width_nm, value in wall_mr.items():
    print(f"MR with wall {width_nm:.1f} nm wide: {100 * value:.2g} percent")
print(f"temperature: {TEMPERATURE:.0f} K; kT: {kt:.4f} eV")
print(f"MR with thermal averaging: {100 * mr_thermal:.2f} percent")
print(f"reduced exchange splitting: {SPLITTING:.1f} eV")
print(f"minority wavevector then: {k_minor_2:.3f} 1/angstrom")
print(f"MR then: {100 * mr_2:.2f} percent")
print("verified")
```

Running it gives:

```
majority wavevector: 1.1 1/angstrom
minority wavevector: 0.4 1/angstrom
hbar^2/(2m): 3.8100 eV angstrom^2
Fermi energy above majority band bottom: 4.610 eV
Fermi energy above minority band bottom: 0.610 eV
exchange splitting: 4.000 eV
AP reflection amplitude, majority incident: 0.4667
AP reflection probability: 0.2178
AP transmission, formula: 0.78222
AP transmission, lattice: 0.78224
P transmission per spin, lattice: 1.00000
single-mode resistance P: 12.906 kilo-ohm
single-mode resistance AP: 16.500 kilo-ohm
MR over R_P, formula: 27.84 percent
MR over R_P, lattice: 27.84 percent
same change over R_AP: 21.78 percent
wavevector polarization: 0.4667
strong thin barrier MR, limit: 55.68 percent
strong thin barrier MR, lattice: 55.64 percent
barrier strength used: 38.1 eV nm
all angles, resistance-area P: 2.368 milliohm um^2
all angles, resistance-area AP: 16.448 milliohm um^2
all angles, MR over R_P: 594.7 percent
MR with wall 0.1 nm wide: 28 percent
MR with wall 0.5 nm wide: 11 percent
MR with wall 1.0 nm wide: 0.95 percent
MR with wall 5.0 nm wide: 0.0028 percent
MR with wall 30.0 nm wide: 0.0012 percent
temperature: 300 K; kT: 0.0259 eV
MR with thermal averaging: 27.94 percent
reduced exchange splitting: 2.0 eV
minority wavevector then: 0.828 1/angstrom
MR then: 2.04 percent
verified
```
